# Coherent point image of a centrally obscured pupil: a numerical check

```python
"""
Coherent image of a point through a pupil with a central obscuration.

Result under test, with field relative to the clear-pupil peak at equal pupil field:
    U(v) = (2/v) [J1(v) - e J1(e v)],   I = U^2,   I(0) = (1 - e^2)^2
    v = 2 pi NA r / wavelength,  r = image radius,  e = obscured radius fraction
For 0 < e < 1 the central lobe is narrower than for the clear pupil, and the
first ring is stronger relative to the central peak; both trends grow with e.
A = U/(1-e^2) is the field normalized to its own peak; s = e^2.
"""
import numpy as np
from scipy.special import j0, j1, jv, jn_zeros, i0e
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad, simpson

WAVELENGTH = 13.5      # nm
NA = 0.55
OBSCURATION = 0.20
DEFOCUS = 20.0         # nm
SPHERICAL_RMS = 0.2    # nm, over the full pupil
HOLE_RADIUS = 5.0      # nm, at wafer scale
BLUR_SIGMA = 3.0       # nm
LEAK_REFLECTIVITY = 0.02

k = 2 * np.pi / WAVELENGTH
nm_per_v = 1 / (k * NA)
j01 = jn_zeros(0, 1)[0]
j11 = jn_zeros(1, 1)[0]
j21 = jn_zeros(2, 1)[0]
gauss_x, gauss_w = np.polynomial.legendre.leggauss(80)


def nodes(low, high):
    half = (high - low) / 2
    return low + half * (gauss_x + 1), half * gauss_w


def pupil_field(v, e, factor=None):
    """Radial pupil quadrature; factor(rho) is an optional pupil function."""
    rho, weight = nodes(e, 1.0)
    f = 1.0 if factor is None else factor(rho)
    return 2 * j0(np.outer(np.atleast_1d(v), rho)) @ (weight * rho * f)


def closed_field(v, e):
    return 2 * (j1(v) - e * j1(e * v)) / v


def normalized(v, e):
    return pupil_field(v, e)[0] / (1 - e**2)


scan = np.linspace(0, 6, 601)


def measured_pattern(e):
    """First dark radius, ring radius and ring field, searched on the quadrature."""
    a = pupil_field(scan, e) / (1 - e**2)
    i = np.where(a < 0)[0][0]
    dark = brentq(lambda v: normalized(v, e), scan[i - 1], scan[i])
    m = np.where(np.diff(a) > 0)[0][0]
    ring = minimize_scalar(lambda v: normalized(v, e), method="bounded",
                           bounds=(scan[m - 1], scan[m + 1]),
                           options={"xatol": 1e-9})
    return dark, ring.x, ring.fun


def ring_root(e):
    return brentq(lambda v: jv(2, v) - e**2 * jv(2, e * v), j11, j21 + 1e-6)


# Closed form against the two-dimensional Fourier integral over spatial frequency
angles = 2 * np.pi * np.arange(128) / 128
for e in (0.0, 0.2, 0.6):
    f, wf = nodes(e * NA / WAVELENGTH, NA / WAVELENGTH)
    fx, fy = np.outer(f, np.cos(angles)), np.outer(f, np.sin(angles))
    area_weight = (wf * f)[:, None] * (2 * np.pi / 128)
    clear_area = np.pi * (NA / WAVELENGTH)**2
    for x, y in ((3.0, 1.0), (-9.0, 8.0), (14.0, -21.0)):
        wave = np.exp(2j * np.pi * (fx * x + fy * y))
        direct = np.sum(area_weight * wave) / clear_area
        assert abs(direct - closed_field(np.hypot(x, y) / nm_per_v, e)) < 1e-10
    peak = (np.sum(area_weight * np.ones_like(fx)) / clear_area)**2
    assert abs(peak - (1 - e**2)**2) < 1e-12

# Image power summed over the plane; the far tail uses the mean of J1 squared
v_far = np.linspace(1e-9, 3000, 300001)
for e in (0.2, 0.5):
    power = simpson(closed_field(v_far, e)**2 * v_far, x=v_far)
    power += 4 * (1 + e) / (np.pi * v_far[-1])
    assert abs(power / 2 - (1 - e**2)) < 1e-5
    assert abs(pupil_field(0, e)[0]**2 / (power / 2) - (1 - e**2)) < 2e-5

# Trends over the whole range of obscuration
e_grid = np.linspace(0.0, 0.98, 50)
patterns = np.array([measured_pattern(e) for e in e_grid])
assert np.all(np.diff(patterns[:, 0]) < 0)
assert np.all(np.diff(patterns[:, 2]) < 0)
assert np.all((patterns[1:, 1] > j11) & (patterns[1:, 1] < j21))
v_core = np.linspace(0.1, j11, 60)
cores = np.array([pupil_field(v_core, e) / (1 - e**2) for e in e_grid])
assert np.all(np.diff(cores, axis=0) < 0)

# Dark-radius and ring equations, and the growth rate of the ring field
for e in (0.2, 0.5, 0.8):
    dark, ring, depth = measured_pattern(e)
    root = brentq(lambda v: j1(v) - e * j1(e * v), j01, j11)
    assert abs(dark - root) < 1e-9
    assert abs(ring - ring_root(e)) < 1e-5
    h = 1e-4
    slope = (measured_pattern(np.sqrt(e**2 + h))[2]
             - measured_pattern(np.sqrt(e**2 - h))[2]) / (2 * h)
    v_star = ring_root(e)
    assert abs(slope - (j0(v_star) - j0(e * v_star)) / (1 - e**2)**2) < 1e-5

# Small-obscuration laws and the thin-annulus limit
dark_slope = j11 / (2 * abs(j0(j11)))
ring_slope = 2 * abs(j0(j21)) * (1 + abs(j0(j21)))
small = 0.03
dark, ring, depth = measured_pattern(small)
assert abs((j11 - dark) / small**2 / dark_slope - 1) < 0.02
assert abs((depth**2 - j0(j21)**2) / small**2 / ring_slope - 1) < 0.02
dark, ring, depth = measured_pattern(0.999)
assert abs(dark - j01) < 3e-3 and abs(depth - j0(j11)) < 3e-3

# Obscuration that gives the brightest first ring in absolute intensity
brightest = minimize_scalar(lambda e: (1 - e**2) * measured_pattern(e)[2],
                            bounds=(0.2, 0.8), method="bounded",
                            options={"xatol": 1e-7})
e_bright = brentq(lambda e: e * ring_root(e) - j01, 0.2, 0.8)
assert abs(brightest.x - e_bright) < 1e-4


# Effects left out of the ideal model; each full model gives intensity at r in nm
def ideal(r, e):
    return pupil_field(np.atleast_1d(r) / nm_per_v, e)**2


def vector_field(r, e, na=NA):
    """Aplanatic vector focus, averaged over polarization."""
    theta, w = nodes(np.arcsin(e * na), np.arcsin(na))
    c, s = np.cos(theta), np.sin(theta)
    arg = k * np.outer(np.atleast_1d(r), s)
    base = w * np.sqrt(c) * s
    a0 = j0(arg) @ (base * (1 + c))
    a1 = j1(arg) @ (base * s)
    a2 = jv(2, arg) @ (base * (1 - c))
    return a0**2 + 2 * a1**2 + a2**2


def defocus_factor(rho):
    return np.exp(1j * k * DEFOCUS * np.sqrt(1 - (NA * rho)**2))


def spherical_factor(rho):
    zernike = np.sqrt(5) * (6 * rho**4 - 6 * rho**2 + 1)
    return np.exp(1j * k * SPHERICAL_RMS * zernike)


hole_arg = k * NA * HOLE_RADIUS


def hole_factor(rho):
    return 2 * j1(hole_arg * rho) / (hole_arg * rho)


def with_factor(factor):
    return lambda r, e: abs(pupil_field(np.atleast_1d(r) / nm_per_v, e, factor))**2


r_source = np.linspace(0, 60, 1201)


def blur(r, source):
    r = np.atleast_1d(r)[:, None]
    kernel = (r_source / BLUR_SIGMA**2 * i0e(r * r_source / BLUR_SIGMA**2)
              * np.exp(-(r - r_source)**2 / (2 * BLUR_SIGMA**2)))
    return simpson(kernel * source, x=r_source, axis=1)


source_cache = {e: ideal(r_source, e) for e in (0.0, OBSCURATION)}


def blurred(r, e):
    return blur(r, source_cache[e])


# Checks of these effect models on cases with known answers
v_test = np.array([0.0, 1.5, 3.0, 5.0])
low_na = 0.01
for e in (0.0, 0.5):
    low = vector_field(v_test / (k * low_na), e, low_na)
    scalar = pupil_field(v_test, e)**2
    assert np.max(abs(low / low[0] - scalar / scalar[0])) < 2e-4
q = k * DEFOCUS
c_low, c_high = np.sqrt(1 - NA**2), np.sqrt(1 - (NA * OBSCURATION)**2)


def axial_primitive(c):
    return np.exp(1j * q * c) * (c / (1j * q) + 1 / q**2)


axial = 2 / NA**2 * (axial_primitive(c_high) - axial_primitive(c_low))
assert abs(axial - pupil_field(0, OBSCURATION, defocus_factor)[0]) < 1e-10
strehl = abs(pupil_field(0, 0.0, spherical_factor)[0])**2
assert abs(strehl - (1 - (k * SPHERICAL_RMS)**2)) < 2e-4
hole_center = hole_arg**2 / 4 * pupil_field(0, OBSCURATION, hole_factor)[0]
assert abs(hole_center - (j0(OBSCURATION * hole_arg) - j0(hole_arg))) < 1e-10
width = 5.0
total = width**2 + BLUR_SIGMA**2
r_test = np.array([0.0, 4.0, 12.0])
expected = width**2 / total * np.exp(-r_test**2 / (2 * total))
assert np.max(abs(blur(r_test, np.exp(-r_source**2 / (2 * width**2)))
                  - expected)) < 1e-5


def full_width(model, e):
    half = model(0.0, e)[0] / 2
    return 2 * brentq(lambda r: model(r, e)[0] - half, 0.0, 14.0)


def lobe_energy(e, dark):
    inside = quad(lambda v: closed_field(v, e)**2 * v, 1e-9, dark)[0]
    return inside / (2 * (1 - e**2))


clear = measured_pattern(0.0)
blocked = measured_pattern(OBSCURATION)
assert full_width(ideal, OBSCURATION) < full_width(ideal, 0.0)

print(f"wavelength {WAVELENGTH} nm, NA {NA}, obscuration e {OBSCURATION}")
print(f"radius per unit v: {nm_per_v:.4f} nm")
print(f"Bessel zeros j01, j11, j21: {j01:.4f} {j11:.4f} {j21:.4f}")
print(f"J0 at j11, j21: {j0(j11):.4f} {j0(j21):.4f}")
print(f"small-e dark shift / e^2 (in v): {-dark_slope:.4f}")
print(f"small-e relative ring rise / e^2: {ring_slope:.4f}")
print(f"e of brightest absolute ring: {e_bright:.4f}")
print("ideal pattern; ring/peak is relative, ring abs is to clear peak")
print("   e   peak   dark v  ring v  ring/peak ring abs lobe energy")
for e in (0.0, 0.1, 0.2, 0.35, 0.5, 0.8):
    d, rv, m = measured_pattern(e)
    p = pupil_field(0, e)[0]**2
    print(f"{e:5.2f} {p:.4f} {d:7.4f} {rv:7.4f} {m*m:9.5f}"
          f" {p*m*m:8.5f} {lobe_energy(e, d):8.4f}")
print("example, clear then obscured:")
print(f"dark radius: {clear[0]*nm_per_v:.3f} {blocked[0]*nm_per_v:.3f} nm")
print(f"dark radius ratio: {blocked[0]/clear[0]:.4f}")
print(f"ring radius: {clear[1]*nm_per_v:.3f} {blocked[1]*nm_per_v:.3f} nm")
print(f"ring field / central field: {clear[2]:.4f} {blocked[2]:.4f}")
print(f"relative ring strength ratio: {(blocked[2]/clear[2])**2:.4f}")
print(f"peak at equal transmitted power: {1-OBSCURATION**2:.4f} of clear")
print(f"defocus {DEFOCUS} nm, spherical {SPHERICAL_RMS} nm rms")
print(f"hole radius {HOLE_RADIUS} nm, blur sigma {BLUR_SIGMA} nm")
print("effects: peak = obscured/clear; FWHM in nm; c clear, o obscured")
print("ring and dark = intensity/own peak at the ideal radii")
print("effect     peak   FWHM c FWHM o ring c  ring o  dark o")
models = {"ideal": ideal, "vector": vector_field,
          "defocus": with_factor(defocus_factor),
          "spherical": with_factor(spherical_factor),
          "hole": with_factor(hole_factor), "blur": blurred}
for name, model in models.items():
    pc, po = model(0.0, 0.0)[0], model(0.0, OBSCURATION)[0]
    rc = model(clear[1] * nm_per_v, 0.0)[0] / pc
    ro = model(blocked[1] * nm_per_v, OBSCURATION)[0] / po
    do = model(blocked[0] * nm_per_v, OBSCURATION)[0] / po
    print(f"{name:9s} {po/pc:.4f} {full_width(model, 0.0):7.3f}"
          f" {full_width(model, OBSCURATION):6.3f} {rc:.5f} {ro:.5f} {do:.5f}")
print("obscured peak / ideal obscured peak:")
for name in ("defocus", "spherical", "hole", "blur"):
    kept = models[name](0.0, OBSCURATION)[0] / ideal(0.0, OBSCURATION)[0]
    print(f"  {name}: {kept:.4f}")
leak = np.sqrt(LEAK_REFLECTIVITY)
print(f"mask leakage reflectivity {LEAK_REFLECTIVITY}, field {leak:.4f}")
print(f"hole central field / clear-pupil open-mask field: {hole_center:.4f}")
print(f"leakage field / hole central field: {leak/hole_center:.4f}")
print("finished without a failed check")
```

Running it gives:

```
wavelength 13.5 nm, NA 0.55, obscuration e 0.2
radius per unit v: 3.9065 nm
Bessel zeros j01, j11, j21: 2.4048 3.8317 5.1356
J0 at j11, j21: -0.4028 -0.1323
small-e dark shift / e^2 (in v): -4.7568
small-e relative ring rise / e^2: 0.2996
e of brightest absolute ring: 0.4984
ideal pattern; ring/peak is relative, ring abs is to clear peak
   e   peak   dark v  ring v  ring/peak ring abs lobe energy
 0.00 1.0000  3.8317  5.1356   0.01750  0.01750   0.8378
 0.10 0.9801  3.7858  5.1347   0.02056  0.02015   0.8184
 0.20 0.9216  3.6647  5.1215   0.03035  0.02797   0.7638
 0.35 0.7700  3.4128  5.0296   0.05854  0.04508   0.6348
 0.50 0.5625  3.1444  4.8226   0.09634  0.05419   0.4786
 0.80 0.1296  2.6665  4.2311   0.15274  0.01980   0.1716
example, clear then obscured:
dark radius: 14.969 14.316 nm
dark radius ratio: 0.9564
ring radius: 20.062 20.007 nm
ring field / central field: -0.1323 -0.1742
relative ring strength ratio: 1.7345
peak at equal transmitted power: 0.9600 of clear
defocus 20.0 nm, spherical 0.2 nm rms
hole radius 5.0 nm, blur sigma 3.0 nm
effects: peak = obscured/clear; FWHM in nm; c clear, o obscured
ring and dark = intensity/own peak at the ideal radii
effect     peak   FWHM c FWHM o ring c  ring o  dark o
ideal     0.9216  12.629 12.356 0.01750 0.03035 0.00000
vector    0.9217  12.935 12.671 0.01767 0.03053 0.01026
defocus   0.9352  12.725 12.429 0.03406 0.04218 0.02350
spherical 0.9226  12.628 12.359 0.01820 0.03069 0.00002
hole      0.9136  12.871 12.564 0.01392 0.02679 0.00043
blur      0.9119  14.051 13.777 0.01546 0.02834 0.04132
obscured peak / ideal obscured peak:
  defocus: 0.8311
  spherical: 0.9925
  hole: 0.8069
  blur: 0.7569
mask leakage reflectivity 0.02, field 0.1414
hole central field / clear-pupil open-mask field: 0.3532
leakage field / hole central field: 0.4005
finished without a failed check
```
